\section*{Coherent gate-stack tunnelling with contact self-energies and bond-current verification}

\section{Result}

A gate stack is discretised into nodes $0,\dots,N$ with spacing $a$. Bond $n$ joins nodes $n$ and $n+1$ and has hopping energy $t_n$. The semi-infinite electrodes are replaced by self-energies $\Sigma_L$ on node $0$ and $\Sigma_R$ on node $N$. At fixed energy $E$ and in-plane wavevector, with a static real potential and no scattering inside the stack, every bond carries the terminal current:
\begin{equation}
j_n\equiv 2t_n\,\mathrm{Im}\,G^n_{n+1,n}=T\,(f_L-f_R),\qquad
T=\Gamma_L\Gamma_R|G_{N0}|^2 .
\label{main}
\end{equation}
Here $G=(E-H-\Sigma)^{-1}$, $\Gamma=-2\,\mathrm{Im}\,\Sigma$, $f_{L,R}$ are the contact occupations, and $G^n=G\Sigma^{\rm in}G^\dagger$, where $\Sigma^{\rm in}$ has the entries $\Gamma_Lf_L$ on node $0$ and $\Gamma_Rf_R$ on node $N$. The superscript in $G^n$ is a name, not an index. The number current per spin and valley is $\int dE\,j_n/h$, positive for electrons moving from emitter ($L$, silicon) to gate ($R$).

The equality holds at any $a$; the value of $T$ carries an $O(a^2)$ error. Equal bond currents therefore verify the transport algebra, not the grid.

\section{Discretisation}

The envelope function obeys
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dz}\Big(\frac1m\frac{d\psi}{dz}\Big)+V\psi=E\psi,\qquad
V(z)=U(z)+w\,\frac{m_{\parallel,\rm Si}}{m_\parallel(z)} .
\end{equation}
The in-plane wavevector $k_\parallel$ is conserved, and $w=\hbar^2k_\parallel^2/2m_{\parallel,\rm Si}$ is the in-plane kinetic energy in the emitter. The same $k_\parallel$ costs a different energy in a layer of different mass, hence the mass ratio.

Put the interfaces on nodes and integrate over the cell of width $a$ around node $n$. The flux $\psi'/m$ at each cell face is a difference quotient with that bond's mass. Dividing by $a$ gives
\begin{equation}
-t_n(\psi_{n+1}-\psi_n)+t_{n-1}(\psi_n-\psi_{n-1})+V_n\psi_n=E\psi_n,\qquad t_n=\frac{\hbar^2}{2m_na^2}.
\end{equation}
Thus $H_{n,n+1}=-t_n$ and $H_{nn}=V_n+t_n+t_{n-1}$, with $t_{-1}=t_L$ and $t_N=t_R$ in the leads. At an interface $V_n$ is the mean of its two one-sided values, because half the cell lies in each layer.

\section{Contacts}

In the uniform left lead write $K=E-U-w'$, where $w'$ is the in-plane energy there. A wave $e^{ikan}$ requires
\begin{equation}
K=2t_L(1-\cos ka)=4t_L\sin^2(ka/2).
\end{equation}
For a unit incoming wave, $\psi_n=e^{ikan}+re^{-ikan}$ for $n\le0$. Then $r=\psi_0-1$ and
\begin{equation}
\psi_{-1}=e^{-ika}+(\psi_0-1)e^{ika}=\psi_0e^{ika}-2i\sin ka .
\end{equation}
Substitution into the equation of node $0$, $(E-H_{00})\psi_0+t_0\psi_1+t_L\psi_{-1}=0$, gives
\begin{equation}
(E-H_{00}-\Sigma_L)\psi_0+t_0\psi_1=i\Gamma_L,\quad
\Sigma_L=-t_Le^{ika},\quad \Gamma_L=2t_L\sin ka .
\end{equation}
Hence $\psi_n=i\Gamma_LG_{n0}$. The lead states have measure $d(ka)/2\pi$, and $dE=2t_L\sin ka\,d(ka)=\Gamma_L\,d(ka)$. Their contribution to the density matrix is
\begin{equation}
\rho_{nm}=\int\frac{dE}{2\pi}\,f_L\frac{\psi_n\psi_m^*}{\Gamma_L}
=\int\frac{dE}{2\pi}\,G_{n0}\,\Gamma_Lf_L\,G^*_{m0}.
\end{equation}
Adding the gate-injected states gives $\rho=\int dE\,G^n/2\pi$ with the stated $\Sigma^{\rm in}$. For $K<0$ the root is the decaying one, $\Gamma=0$, and that contact injects nothing.

\section{Why every bond agrees}

\subsection{The bond operator}

From $i\hbar\dot\rho=[H,\rho]$, the population to the right of bond $n$ changes only through the matrix elements that cross the bond; all others cancel in pairs:
\begin{align}
\frac{d}{dt}\sum_{m>n}\rho_{mm}
&=\frac{1}{i\hbar}\big(H_{n+1,n}\rho_{n,n+1}-\rho_{n+1,n}H_{n,n+1}\big)\nonumber\\
&=\frac{t_n}{i\hbar}\big(\rho_{n+1,n}-\rho_{n+1,n}^*\big)=\frac{2t_n}{\hbar}\,\mathrm{Im}\,\rho_{n+1,n}.
\end{align}
Inserting $\rho=\int dE\,G^n/2\pi$ gives $\int dE\,j_n/h$. For a random state on a closed chain ($a=0.2$ nm), this operator agreed with the finite-difference population change on every bond to $1\times10^{-7}$ eV, with $\hbar=1$.

\subsection{Interior and end nodes}

Multiply $G^n=G\Sigma^{\rm in}G^\dagger$ by $G^{-1}$:
\begin{equation}
(E-H-\Sigma)G^n=\Sigma^{\rm in}G^\dagger .
\label{eom}
\end{equation}
At an interior node the right side vanishes. The diagonal element is
\begin{equation}
(E-H_{nn})G^n_{nn}+t_nG^n_{n+1,n}+t_{n-1}G^n_{n-1,n}=0 .
\end{equation}
$G^n$ is Hermitian, so $G^n_{nn}$ is real and $\mathrm{Im}\,G^n_{n-1,n}=-\mathrm{Im}\,G^n_{n,n-1}$. Twice the imaginary part is $j_n-j_{n-1}=0$.

At node $0$ the imaginary part of (\ref{eom}) is
\begin{equation}
\tfrac12\Gamma_LG^n_{00}+\tfrac12j_0=-\Gamma_Lf_L\,\mathrm{Im}\,G_{00}.
\end{equation}
With $A=i(G-G^\dagger)$, so that $A_{00}=-2\,\mathrm{Im}\,G_{00}$, this and its counterpart at node $N$ read
\begin{equation}
j_0=\Gamma_L(f_LA_{00}-G^n_{00}),\qquad
j_{N-1}=\Gamma_R(G^n_{NN}-f_RA_{NN}).
\end{equation}
These are the terminal currents: injection minus escape at the emitter, escape minus injection at the gate. Next,
\begin{equation}
A=iG\big[(G^\dagger)^{-1}-G^{-1}\big]G^\dagger=iG(\Sigma-\Sigma^\dagger)G^\dagger=G\Gamma G^\dagger .
\end{equation}
In $G^n_{NN}-f_RA_{NN}$ the terms in $|G_{NN}|^2$ cancel, leaving $\Gamma_L|G_{N0}|^2(f_L-f_R)$. This proves (\ref{main}).

For equal occupations $G^n=fA$. Since $G$ is symmetric, $A=-2\,\mathrm{Im}\,G$ is real, and every bond current vanishes although the density does not.

The full matrix was tested on a thin stack (0.4 nm SiO$_2$, 0.6 nm HfO$_2$, 0.3 V, $a=0.1$ nm) with $f_L=0.7$, $f_R=0.4$. Both terminals and all bonds matched $T(f_L-f_R)$, with $T=5.89\times10^{-4}$, to a relative $8\times10^{-13}$.

\section{Linear-cost algorithm}

Eliminate nodes from the gate inwards:
\begin{equation}
g_N=\frac{1}{E-H_{NN}-\Sigma_R},\qquad g_n=\frac{1}{E-H_{nn}-t_n^2g_{n+1}} ,
\end{equation}
with $\Sigma_L$ also subtracted in the denominator at $n=0$, so that $g_0=G_{00}$. For emitter injection, row $N$ gives $G_{N0}=-t_{N-1}g_NG_{N-1,0}$. Inserting each such relation into the row above gives
\begin{equation}
G_{n+1,0}=-t_ng_{n+1}G_{n0}.
\end{equation}
Let $D_n=\Gamma_L|G_{n0}|^2$ be the density for unit emitter occupation. Its bond flow is
\begin{equation}
F_n=2t_n\Gamma_L\,\mathrm{Im}(G_{n+1,0}G_{n0}^*)=-2t_n^2\,\mathrm{Im}(g_{n+1})\,D_n .
\label{flow}
\end{equation}
The factor $-2t_n^2\,\mathrm{Im}\,g_{n+1}$ is the broadening that everything to the right exerts on node $n$: each bond acts as a terminal. Because $\mathrm{Im}(1/x)=-\mathrm{Im}\,x/|x|^2$,
\begin{equation}
\mathrm{Im}\,g_{n+1}=|g_{n+1}|^2t_{n+1}^2\,\mathrm{Im}\,g_{n+2},\qquad
D_{n+1}=t_n^2|g_{n+1}|^2D_n ,
\end{equation}
and substitution gives $F_n=F_{n+1}$. At the last bond $\mathrm{Im}\,g_N=|g_N|^2\,\mathrm{Im}\,\Sigma_R$, so $F_{N-1}=\Gamma_RD_N=T$.

\begin{verbatim}
function SWEEP(x, t, gamma_in):      # x[n] = E - H[n] - Sigma
    g[N] = 1/x[N]
    for n = N-1 down to 0:
        g[n] = 1/(x[n] - t[n]^2 * g[n+1])
    D = gamma_in * |g[0]|^2
    for n = 0 to N-1:
        F[n] = -2 * t[n]^2 * Im(g[n+1]) * D
        D    = t[n]^2 * |g[n+1]|^2 * D
    return F, D

for each quadrature point (Ez, w) with weight W:
    E = Ez + w;  form x, GammaL, GammaR
    FL, D = SWEEP(x, t, GammaL);  T = GammaR * D
    FR = reverse(SWEEP(reverse x, reverse t, GammaR).F)
    J_term    += W * T * (fL - fR)
    J_bond[n] += W * (fL*FL[n] - fR*FR[n])   # all n
compare J_bond[n] with J_term for every n
\end{verbatim}

Work and storage per point grow as $N$, against $N^3$ and $N^2$ for a dense inverse. The points are independent, so each line can act on an array of them. The second sweep is needed for the bond check, not for $T$.

\section{Integration over energy and in-plane motion}

From $d^2k_\parallel/(2\pi)^2=k_\parallel dk_\parallel/2\pi=m_{\parallel,\rm Si}\,dw/2\pi\hbar^2$, with two spins and $g_v$ valleys,
\begin{equation}
J=2g_v\frac{e}{h}\,\frac{m_{\parallel,\rm Si}}{2\pi\hbar^2}\int_0^\infty\!dw\int_0^\infty\!dE_z\;T\,(f_L-f_R),\quad E=E_z+w .
\label{J}
\end{equation}
Near $E_z=0$, $\Gamma_L\propto\sqrt{E_z}$; the substitution $E_z=u^2$ removes this root. Gauss--Legendre rules with 48 points in $u$ and 48 in $w$, cut at $22\,k_BT$ above the emitter Fermi level, suffice here: 64 points each change $J$ by less than one part in $10^6$.

If all in-plane masses are equal, $w$ cancels from $E-V$ and $T$ depends on $E_z$ alone. The $w$ integral is then
\begin{equation}
\int_0^\infty\frac{dw}{1+e^{(E_z+w-\mu)/k_BT}}=k_BT\ln\!\big(1+e^{(\mu-E_z)/k_BT}\big),
\end{equation}
which leaves a one-dimensional integral over a supply function. Comparison with it tests the double quadrature in (\ref{J}), but not the prefactor or $T$, which both forms share.

\section{Stability and failure modes}

\paragraph{Imaginary energy inside the stack.} Replacing $E$ by $E+i\eta$ on interior nodes adds $i\eta G^n_{nn}$ to the diagonal equation, so
\begin{equation}
j_n-j_{n-1}=-2\eta\,G^n_{nn}.
\end{equation}
Electrons are absorbed without being returned. The harm is measured by $2\eta\sum_nG^n_{nn}$ against $T$, not by $\eta$ against $k_BT$. For the 2.8 nm stack below, at $E=0.20$ eV, $w=0.05$ eV, $a=0.1$ nm, $f_L=1$ and $f_R=0$, $\eta=10^{-5}$ eV makes the first bond current 10.1 times the last (the ratio depends on the grid and is about 20 at $a=0.02$ nm). The gate current stays within 0.01\% of $T$; the excess at the first bond is drawn from the emitter and absorbed inside the stack. With an open contact, $\Sigma$ already selects the outgoing solution, and $\eta$ should be zero.

\paragraph{Products of amplitudes.} Near the emitter the decaying wave has a large density and a tiny flux. Forming $\mathrm{Im}(\psi_{n+1}\psi_n^*)$ can leave a rounding error of up to about $\epsilon\,2t_nD_n$, with $\epsilon$ the machine precision, to be compared with $T$. Form (\ref{flow}) avoids this subtraction. With the HfO$_2$ thickened to 5.0 nm at the same voltage, $T=1.7\times10^{-13}$ at the same $(E,w)$. The largest relative bond error is $4\times10^{-4}$ for the product and $1.5\times10^{-14}$ for (\ref{flow}), both from the same $g_n$.

\paragraph{Errors the check cannot see.} The proof used only a real symmetric $H$ with nearest-neighbour hopping, self-energies confined to the end nodes, and $\Gamma=-2\,\mathrm{Im}\,\Sigma$. A wrong $\Sigma$ used consistently, a wrong barrier or a coarse grid all pass. Moving the cut tests whether the self-energy fits the lead: seven explicit lead cells on each side changed $T$ and the bond flows by less than $10^{-9}$ relative at the sample point. It cannot tell the outgoing root from the incoming one, which passes equally well; for an open contact, $\Gamma>0$ selects the outgoing root. The grid needs its own convergence study.

\paragraph{Closed gate contact.} If $\Gamma_R=0$, all $g_n$ with $n\ge1$ are real and a denominator may vanish. Such points have $T=0$ and should be skipped. An open gate contact gives every $g_n$ a nonzero imaginary part.

\section{Worked example}

\subsection{Parameters}

The stack is n-type silicon, 0.8 nm SiO$_2$, 2.0 nm HfO$_2$ and a metal gate at 300 K. Rough values are used: conduction-band offsets to silicon 3.1 and 1.5 eV, permittivities 3.9 and 20, isotropic insulator masses 0.5 and 0.2 $m_e$. The emitter is a flat electron gas of two valleys with normal mass 0.92 and in-plane mass 0.19, filled to 0.2 eV. The metal has mass 1 and Fermi energy 5 eV. The gate and the silicon are given equal work functions, so there is no built-in field and the drop across the insulators equals the applied 0.8 V.

The equivalent oxide thickness is $0.8+2.0\times3.9/20=1.19$ nm. The fields are $0.8\ \mathrm{V}/1.19\ \mathrm{nm}=6.72$ MV/cm in SiO$_2$ and 1.31 MV/cm in HfO$_2$. The barrier edge falls from 3.10 to 2.56 eV across the SiO$_2$ and from 0.96 to 0.70 eV across the HfO$_2$.

\subsection{One energy point}

At $E=0.20$ eV, $w=0.05$ eV and $a=0.02$ nm, $\Gamma_L=7.880$ eV, $\Gamma_R=46.61$ eV and $|G_{N0}|^2=1.441\times10^{-10}$ eV$^{-2}$. Their product is $T=5.29\times10^{-8}$. Direct integration of the continuum equation gives $5.260\times10^{-8}$. The relative errors at $a=0.04$, 0.02 and 0.01 nm are 2.56\%, 0.64\% and 0.16\%, a factor of four per halving.

One source of this error is the lattice decay constant. In a uniform barrier $2\sinh(\kappa'a/2)=\kappa a$, so $\kappa'\simeq\kappa(1-\kappa^2a^2/24)$. The lattice wave decays too slowly, which by itself makes $T$ too large by about $\sum\kappa^3d\,a^2/12$ over layers of thickness $d$. Mean barrier heights give $\kappa=5.9$ nm$^{-1}$ in SiO$_2$ and 1.9 nm$^{-1}$ in HfO$_2$, hence 0.6\% at $a=0.02$ nm. The close agreement with the total error is partly fortuitous: wave matching at the interfaces also carries $O(a^2)$ errors, of both signs, including a sizeable one from the metal lead, where $ka\approx0.25$.

\subsection{Current}

At $a=0.02$ nm the terminal current is 3.381 A/cm$^2$. The 140 bond currents agree with it to a relative $6\times10^{-15}$. Extrapolation in $a^2$ gives
\begin{equation}
J=3.36\ \mathrm{A/cm^2}=3.36\times10^4\ \mathrm{A/m^2}.
\end{equation}
A hand estimate confirms the scale. The prefactor of (\ref{J}) is $6.1\times10^9$ A\,cm$^{-2}$eV$^{-2}$. Taking $T\propto\sqrt{E_z}$ through the sample point ($E_z=0.15$ eV) and a cold emitter, the double integral is $5.3\times10^{-8}\times\frac{4}{15}(0.2)^{5/2}/\sqrt{0.15}=6.5\times10^{-10}$ eV$^2$. This gives 4.0 A/cm$^2$. The check is one of scale only: $T/\sqrt{E_z}$ rises about threefold between $E_z=0.02$ and 0.19 eV, and the full $T$ with a cold emitter gives 2.7 A/cm$^2$, which the thermal tail raises to 3.36.

Setting all in-plane masses to 0.19 gives 3.112 A/cm$^2$ at the same spacing, from both the double integral and the supply function. The actual masses raise this by 9\%, about 7 points from SiO$_2$ and 1.5 from HfO$_2$: in SiO$_2$ the in-plane motion costs $0.19w/0.5=0.38w$ instead of $w$, which lowers the effective barrier at fixed $E_z$.

\subsection{Comparison with a real stack}

The layer thicknesses, offsets and permittivities are in the usual range for hafnium-based gates. The SiO$_2$ field is below a breakdown field of roughly 10 MV/cm. One assumption that a real device breaks is the flat emitter. The SiO$_2$ field requires a sheet charge of $1.45\times10^{13}$ cm$^{-2}$, held in a narrow well. For a silicon permittivity of 11.7 the surface field is $6.72\times3.9/11.7=2.24$ MV/cm. With half of this as the mean field, $F=1.12$ MV/cm, a triangular well with a hard wall has its lowest level at $2.338\,(\hbar^2e^2F^2/2m)^{1/3}=0.188$ eV, where $m$ is the normal mass and $-2.338$ is the first zero of the Airy function. An electron reverses its momentum $2\hbar k$ under the force $eF$, so it strikes the barrier at the rate $eF/2\hbar k=4.0\times10^{13}$ s$^{-1}$. Multiplying by charge and $T=7.2\times10^{-8}$ gives 6.7 A/cm$^2$, twice the flat-emitter current. This triangle understates the effect, because the real well has the full surface field at the wall. A self-consistent Schr\"odinger--Poisson layer with a hard wall, all six valleys, 300 K and donor densities of $10^{18}$--$10^{19}$ cm$^{-3}$ has its lowest level near 0.26 eV and gives 11--14 A/cm$^2$, three to four times the flat-emitter current. Its bands bend by about 0.4 V, so in a device a 0.8 V drop across the insulators needs a correspondingly larger gate voltage.

Other omissions were sized one at a time, the rest held fixed:
\begin{itemize}
\item The other four silicon valleys, filled to the same Fermi level and with their in-plane offset ignored and their elliptical in-plane mass replaced by its geometric mean, would add about 6 times $J$. In the triangular well above, their lighter normal mass puts their level near 0.32 eV, above the cold Fermi level of about 0.28 eV. In a self-consistent well at 300 K their level is near 0.37 eV and they hold about a quarter of the sheet charge, against two thirds in the flat emitter, which therefore overfills them. The ignored offset matters even more. These valleys have their minima at large $k_\parallel$; if $k_\parallel$ is conserved, the parabolic insulator bands used here add several eV or more to the barrier, and the coherent current from these valleys is negligible. An amorphous oxide need not conserve $k_\parallel$, so their real contribution is not fixed by this model. The factor of 6 is in any case not a correction to apply to $J$.
\item Lowering both barriers by the mid-stack image energy between two conductors, 0.089 eV for an assumed permittivity of 4, multiplies $J$ by 1.9. The classical image lowering is smallest at mid-stack and grows towards both electrodes, so this factor can understate its full effect several-fold. The classical form itself fails close to the electrodes, so the full factor is uncertain.
\item An HfO$_2$ mass of 0.15 instead of 0.20 multiplies $J$ by 2.7.
\item Operation at 358 K, with band edges and Fermi levels fixed, multiplies $J$ by 1.09.
\end{itemize}
Trap-assisted and phonon-assisted currents are absent and cannot be sized without data on defects and electron--phonon coupling. As a prediction for a device, $J$ may therefore be wrong by more than an order of magnitude, whereas the bond equality holds to rounding. The remaining digits are in the numerical output.

\section*{Computed values}
\begin{verbatim}
Thickness SiO2, HfO2 (nm): 0.8 2.0
Band offsets to Si, SiO2, HfO2 (eV): 3.1 1.5
Relative permittivity SiO2, HfO2: 3.9 20.0
Normal masses Si, SiO2, HfO2, metal (m_e): 0.92 0.5 0.2 1.0
In-plane masses, same order (m_e): 0.19 0.5 0.2 1.0
Voltage (V), temperature (K), valleys: 0.8 300.0 2
Emitter Fermi level, metal Fermi energy (eV): 0.2 5.0
Equivalent oxide thickness (nm): 1.190
Field SiO2, HfO2 (MV/cm): 6.72 1.31
SiO2 edge at Si side, HfO2 side (eV): 3.100 2.562
HfO2 edge at SiO2 side, gate side (eV): 0.962 0.700
Metal band bottom (eV): -5.60
Main grid spacing (nm), nodes, bonds: 0.02 141 140
Hopping Si, SiO2, HfO2, metal (eV): 103.532 190.499 476.248 95.250
Sample point E, w (eV): 0.2 0.05
Sigma_L at sample (eV): -103.4571 -3.9401i
Sigma_R at sample (eV): -92.3543 -23.3058i
Gamma_L, Gamma_R at sample (eV): 7.8802 46.6116
|G_N0|^2 at sample (eV^-2): 1.44128e-10
Spacings compared (nm): 0.04 0.02 0.01
T at sample for these spacings: 5.39503e-08 5.29393e-08 5.26873e-08
T extrapolated, T continuum: 5.26034e-08 5.26034e-08
Relative error of T for these spacings: 2.56e-02 6.38e-03 1.59e-03
J for these spacings (A/cm2): 3.44487 3.38101 3.36508
J extrapolated (A/cm2): 3.35977
Ratio of successive changes of J: 4.008
Terminal J, main grid (A/cm2): 3.381011046445
Bond J at silicon end (A/cm2): 3.381011046445
Bond J, last in SiO2 (A/cm2): 3.381011046445
Bond J, first in HfO2 (A/cm2): 3.381011046445
Bond J at gate end (A/cm2): 3.381011046445
Largest relative bond-terminal difference of J: 5.6e-15
Bond operator against time evolution, largest difference (eV): 9.9e-08
Thin stack (0.4+0.6 nm, 0.3 V) T: 5.89433e-04
Thin stack, full matrix, largest relative difference: 8.0e-13
Thick stack (0.8+5.0 nm) T: 1.746e-13
Thick stack relative spread, ratio form: 1.5e-14
Thick stack relative spread, amplitude product: 3.8e-04
Inner eta (eV), first/last bond current (0.1 nm grid): 1e-05 10.148
J with one in-plane mass everywhere (A/cm2): 3.11239
Same from supply-function integral (A/cm2): 3.11239
Sheet charge required by field (cm^-2): 1.449e+13
Mean silicon field (MV/cm), lowest level (eV): 1.12 0.188
Attempt frequency (1/s), T at level: 3.995e+13 7.209e-08
Quantised-layer estimate of J (A/cm2), ratio to J: 6.686 1.98
Other four valleys, J (A/cm2), ratio to J: 21.298 6.30
Image lowering (eV), J ratio: 0.089 1.92
J ratio at 358 K: 1.092
J ratio for HfO2 mass 0.15 m_e: 2.67
\end{verbatim}
